# Inverting film conductivities for the phonon mean-free-path accumulation function: verification in Python

```python
"""Phonon mean-free-path (MFP) accumulation from in-plane film conductivities.

Result under test: with y(d) = k_film/k_bulk = integral S(L/d) dF(L), the
monotonic F from 0 to 1 that minimizes
    chi2 + mu * integral (d2F/dx2)^2 dx,   x = ln L,
is found exactly, once discretized in x, by one nonnegative least-squares solve.
L: MFP (nm), d: film thickness (nm), F: accumulation function,
S: Fuchs-Sondheimer suppression, Kn = L/d, p: wall specularity,
g: increments of F in cells of ln L, mu: smoothing strength.
The synthetic phonon spectrum has rough parameters in the regime of GaN, 300 K.
"""
import numpy as np
from scipy.constants import k as kB, h as planck
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import nnls
from scipy.special import expn


def gauss01(n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return 0.5 * (nodes + 1), 0.5 * weights


# ---------- suppression function ----------
def S_diffuse(Kn):
    t = 1 / np.asarray(Kn, float)
    return 1 - 3 / (8 * t) + 1.5 / t * (expn(3, t) - expn(5, t))


def minus_S_prime(Kn):
    t = 1 / np.asarray(Kn, float)
    return (0.375 - 1.5 * (expn(3, t) - expn(5, t))
            - 1.5 * t * (expn(2, t) - expn(4, t)))


s_node, s_weight = gauss01(80)
cosine, cos_weight = s_node**3, 3 * s_node**2 * s_weight


def S_specular(Kn, p):
    """Suppression for specularity p, by quadrature over direction cosine."""
    Kn = np.asarray(Kn, float)[..., None]
    p = np.asarray(p, float)[..., None]
    e = np.exp(-1 / (cosine * Kn))
    mean_g = 1 - cosine * Kn * (1 - p) * (1 - e) / (1 - p * e)
    return 1.5 * np.sum(cos_weight * (1 - cosine**2) * mean_g, axis=-1)


def S_transport(Kn, p, steps=4000):
    """March the film Boltzmann equation c*Kn*dg/dz + g = 1 numerically."""
    c, w = gauss01(40)
    a = 1 / (2 * steps * c * Kn)
    part, hom = np.zeros_like(c), np.ones_like(c)
    sum_part, sum_hom = np.zeros_like(c), np.zeros_like(c)
    for _ in range(steps):
        new_part = (part * (1 - a) + 2 * a) / (1 + a)
        new_hom = hom * (1 - a) / (1 + a)
        sum_part += 0.5 * (part + new_part)
        sum_hom += 0.5 * (hom + new_hom)
        part, hom = new_part, new_hom
    start = p * part / (1 - p * hom)   # wall condition with mirror symmetry
    mean_g = (sum_part + start * sum_hom) / steps
    return 1.5 * np.sum(w * (1 - c**2) * mean_g)


transport_error = 0.0
for Kn in (0.3, 1.0, 3.0):
    transport_error = max(transport_error,
                          abs(S_transport(Kn, 0.0) - S_diffuse(Kn)),
                          abs(S_transport(Kn, 0.6) - S_specular(Kn, 0.6)))
assert transport_error < 2e-5
for Kn in (0.01, 1.0, 600.0):
    assert abs(S_specular(Kn, 0.0) - S_diffuse(Kn)) < 1e-6
assert abs(S_diffuse(0.02) - (1 - 0.375 * 0.02)) < 1e-10
thin_limit = 0.75e-3 * (np.log(1e3) + 1 - np.euler_gamma)
assert abs(S_diffuse(1e3) / thin_limit - 1) < 1e-3
for Kn in (0.1, 1.0, 20.0):
    step = 1e-4 * Kn
    slope = (S_diffuse(Kn + step) - S_diffuse(Kn - step)) / (2 * step)
    assert abs(slope + minus_S_prime(Kn)) < 1e-7
assert np.all(minus_S_prime(np.geomspace(0.05, 1e3, 200)) > 0)

# ---------- synthetic phonon spectrum; x = frequency / cutoff ----------
T, speed, f_cut = 300.0, 5000.0, 8e12            # K, m/s, Hz
L_phonon, L_defect, L_long = 80.0, 300.0, 20000.0  # nm


def mfp(x):
    return 1 / (x**2 / L_phonon + x**4 / L_defect + 1 / L_long)


def heat_weight(x):
    half = planck * f_cut * x / (2 * kB * T)
    return (half / np.sinh(half))**2 * x**2 * mfp(x)


x_mode, dx_mode = gauss01(400)
L_mode = mfp(x_mode)
w_mode = heat_weight(x_mode) * dx_mode
omega_cut = 2 * np.pi * f_cut
k_bulk = (kB * omega_cut**3 / (2 * np.pi**2 * speed**2)
          * w_mode.sum() * 1e-9)


def film_ratio(d, p=0.0, extra=np.inf):
    """k_film/k_bulk summed over modes; extra = added film-only MFP (nm)."""
    L_film = 1 / (1 / L_mode + 1 / extra)
    p = np.broadcast_to(p, L_mode.shape)
    return np.array([np.sum(w_mode * L_film / L_mode
                            * S_specular(L_film / di, p))
                     for di in d]) / w_mode.sum()


x_fine = np.linspace(1e-6, 1, 20001)
cumulative = cumulative_trapezoid(heat_weight(x_fine), x_fine, initial=0)
F_fine = 1 - cumulative / cumulative[-1]
lnL_fine = np.log(mfp(x_fine))


def F_true(lnL):
    return np.interp(lnL, lnL_fine[::-1], F_fine[::-1], left=0, right=1)


d_film = np.array([20, 40, 80, 150, 300, 600, 1000, 2000,
                   4000, 7000, 12000, 20000], float)
m = len(d_film)
y_true = film_ratio(d_film)

# accumulation form of the forward law against the sum over modes
lnL_test = np.linspace(np.log(50), np.log(L_long), 20001)
for di, yi in zip(d_film, y_true):
    Kn = np.exp(lnL_test) / di
    y_parts = (trapezoid(F_true(lnL_test) * minus_S_prime(Kn) * Kn, lnL_test)
               + S_diffuse(L_long / di))
    assert abs(y_parts - yi) < 1e-5


# ---------- inversion ----------
class Grid:
    def __init__(self, n, L_min=5.0, L_max=2e5):
        self.edges = np.linspace(np.log(L_min), np.log(L_max), n + 1)
        self.h = self.edges[1] - self.edges[0]
        q, w = gauss01(4)
        L = np.exp(self.edges[:-1, None] + self.h * q)
        self.A = np.array([S_diffuse(L / di) @ w for di in d_film])
        self.D = np.eye(n + 1, n) - np.eye(n + 1, n, k=-1)


def invert(grid, y, sigma, mu):
    """Constrained minimizer g (g >= 0, sum g = 1)."""
    n = grid.A.shape[1]
    Q = np.vstack([(grid.A - y[:, None]) / sigma[:, None],
                   np.sqrt(mu / grid.h**3) * grid.D])
    c = np.sqrt(len(y))
    system = np.vstack([Q, c * np.ones(n)])
    rhs = np.zeros(len(system))
    rhs[-1] = c
    u, _ = nnls(system, rhs, maxiter=50 * n)
    return u / u.sum()


def chi2(grid, g, y, sigma):
    return np.sum(((grid.A @ g - y) / sigma)**2)


def accumulate(g):
    return np.concatenate([[0.0], np.cumsum(g)])


def optimality_gap(grid, g, y, sigma, mu):
    """Upper bound on objective(g) minus its constrained minimum."""
    G = (2 * grid.A.T @ ((grid.A @ g - y) / sigma**2)
         + 2 * mu / grid.h**3 * grid.D.T @ (grid.D @ g))
    return G @ g - G.min()


grid = Grid(60)
noise = 0.03
rng = np.random.default_rng(7)
factor = 1 + noise * rng.standard_normal(m)
y = y_true * factor
sigma = noise * y

low, high = -3.0, 5.0
chi2_weak = chi2(grid, invert(grid, y, sigma, 10**low), y, sigma)
chi2_strong = chi2(grid, invert(grid, y, sigma, 10**high), y, sigma)
target = max(float(m), chi2_weak + 1)
assert chi2_weak < target < chi2_strong
for _ in range(30):
    mid = 0.5 * (low + high)
    if chi2(grid, invert(grid, y, sigma, 10**mid), y, sigma) < target:
        low = mid
    else:
        high = mid
mu = 10**low
g = invert(grid, y, sigma, mu)
F = accumulate(g)
chi2_fit = chi2(grid, g, y, sigma)
assert abs(chi2_fit - target) < 1e-3

# optimality certificate and monotonic misfit over a wide range of mu
ladder, worst_gap = [], optimality_gap(grid, g, y, sigma, mu)
for mu_try in np.logspace(-2, 4, 7):
    g_try = invert(grid, y, sigma, mu_try)
    ladder.append(chi2(grid, g_try, y, sigma))
    worst_gap = max(worst_gap, optimality_gap(grid, g_try, y, sigma, mu_try))
assert worst_gap < 1e-6
assert np.all(np.diff(ladder) > -1e-6)

# refinement of the MFP grid
fine = Grid(120)
F_refined = accumulate(invert(fine, y, sigma, mu))[::2]
grid_change = np.max(np.abs(F_refined - F))
assert grid_change < 0.01

# ill-posedness: the seventh singular value lies below the noise level
singular = np.linalg.svd(grid.A, compute_uv=False)
singular = singular / singular[0]
assert singular[6] < noise

# recovery against the hidden truth and against smoothing without data
truth = F_true(grid.edges)
window = (grid.edges > np.log(30)) & (grid.edges < np.log(3e4))


def rms(v):
    return np.sqrt(np.mean(v[window]**2))


F_smooth_only = accumulate(invert(grid, y, 1e6 * sigma, 1.0))
error_rms, error_max = rms(F - truth), np.max(np.abs(F - truth))
error_smooth_only = rms(F_smooth_only - truth)
assert error_rms < error_smooth_only
assert error_max < 0.2

# bias and spread over repeated noise draws
draws = 1 + noise * rng.standard_normal((40, m))
statistics = []
for scale in (1e-3, 1.0, 1e2):
    sample = np.array([accumulate(invert(grid, y_true * r, noise * y_true * r,
                                         mu * scale)) for r in draws])
    statistics.append((mu * scale, rms(sample.mean(0) - truth),
                       rms(sample.std(0, ddof=1)), sample.std(0, ddof=1)))
assert statistics[0][2] > statistics[1][2] > statistics[2][2]
assert statistics[2][1] > statistics[1][1]

# ---------- effects that the inversion neglects ----------
wavelength = speed / (f_cut * x_mode) * 1e9      # nm


# Normal-incidence value, applied to all directions. Grazing phonons reflect
# more specularly, so this understates the effect in thin films.
def specularity(roughness):
    return np.exp(-(4 * np.pi * roughness / wavelength)**2)


cases = [("normal-incidence specularity, roughness 1 nm",
          film_ratio(d_film, specularity(1.0))),
         ("normal-incidence specularity, roughness 0.3 nm",
          film_ratio(d_film, specularity(0.3))),
         ("film-only scattering, 5 um", film_ratio(d_film, extra=5000.0)),
         ("k_bulk taken 5% too high", y_true / 1.05)]
heat_share = np.cumsum(w_mode) / w_mode.sum()
wave_median = np.interp(0.5, heat_share, wavelength)

# ---------- output ----------
print(f"temperature {T:.0f} K, sound speed {speed:.0f} m/s, "
      f"cutoff {f_cut / 1e12:.1f} THz")
print(f"scattering lengths: phonon {L_phonon:.0f}, defect {L_defect:.0f}, "
      f"long-wave {L_long:.0f} nm")
print(f"bulk conductivity {k_bulk:.1f} W/(m K)")
print(f"shortest MFP {mfp(1.0):.1f} nm, "
      f"mean MFP {np.sum(w_mode * L_mode) / w_mode.sum():.0f} nm")
print("S at L/d = 0.1, 1, 10:",
      " ".join(f"{S_diffuse(v):.4f}" for v in (0.1, 1.0, 10.0)))
print(f"largest S error against transport march {transport_error:.1e}")
print(f"relative noise {noise:.2f}, films {m}, cells {len(g)}, "
      f"cell width in ln L {grid.h:.4f}")
print("d (nm) | true k, noisy k, fitted k (W/(m K))")
for di, a, b, c in zip(d_film, y_true, y, grid.A @ g):
    print(f"{di:6.0f} | {a * k_bulk:7.2f} {b * k_bulk:7.2f} "
          f"{c * k_bulk:7.2f}")
print("relative singular values 1-7:",
      " ".join(f"{v:.1e}" for v in singular[:7]))
print(f"chi2: weakest {chi2_weak:.2f}, target {target:.2f}, "
      f"strongest {chi2_strong:.1f}")
print(f"chosen mu {mu:.3g}, chi2 {chi2_fit:.2f}")
print(f"largest optimality gap {worst_gap:.1e}")
print(f"largest change of F on halving cells {grid_change:.4f}")
print("MFP (nm) | true F, recovered F, noise spread")
for L in (50, 100, 200, 500, 1000, 2000, 5000, 10000):
    v = np.log(L)
    print(f"{L:6d} | {F_true(v):.3f} {np.interp(v, grid.edges, F):.3f} "
          f"{np.interp(v, grid.edges, statistics[1][3]):.3f}")
median_true = np.exp(np.interp(0.5, truth, grid.edges))
median_fit = np.exp(np.interp(0.5, F, grid.edges))
print(f"median MFP: true {median_true:.0f} nm, recovered {median_fit:.0f} nm")
print(f"error of F: rms {error_rms:.3f}, max {error_max:.3f}")
print(f"rms error of smoothing without data {error_smooth_only:.3f}")
print("mu | rms bias, rms spread of F over 40 noise draws")
for mu_s, bias, spread, _ in statistics:
    print(f"{mu_s:9.3g} | {bias:.3f} {spread:.3f}")
print("neglected effect | max change of k_film/k_bulk (%), max shift of F, chi2")
for name, y_case in cases:
    y_new = y_case * factor
    g_new = invert(grid, y_new, noise * y_new, mu)
    change = 100 * np.max(np.abs(y_case / y_true - 1))
    shift = np.max(np.abs(accumulate(g_new) - F))
    print(f"{name} | {change:.1f} {shift:.3f} "
          f"{chi2(grid, g_new, y_new, noise * y_new):.1f}")
print(f"approximate median wavelength of bulk heat {wave_median:.2f} nm, "
      f"over thinnest film {wave_median / d_film[0]:.3f}")
print("OK")
```

Printed output:

```
temperature 300 K, sound speed 5000 m/s, cutoff 8.0 THz
scattering lengths: phonon 80, defect 300, long-wave 20000 nm
bulk conductivity 225.2 W/(m K)
shortest MFP 63.0 nm, mean MFP 1105 nm
S at L/d = 0.1, 1, 10: 0.9625 0.6839 0.2091
largest S error against transport march 1.7e-09
relative noise 0.03, films 12, cells 60, cell width in ln L 0.1766
d (nm) | true k, noisy k, fitted k (W/(m K))
    20 |   40.14   40.14   42.42
    40 |   60.60   61.14   61.40
    80 |   86.16   85.45   84.23
   150 |  111.78  108.79  107.07
   300 |  139.54  137.64  132.76
   600 |  164.00  159.12  156.99
  1000 |  179.06  179.38  172.86
  2000 |  195.25  203.10  190.77
  4000 |  206.90  203.84  204.12
  7000 |  213.47  209.49  211.74
 12000 |  217.85  221.05  216.80
 20000 |  220.62  222.99  219.98
relative singular values 1-7: 1.0e+00 2.3e-01 7.9e-02 2.8e-02 1.0e-02 3.7e-03 1.4e-03
chi2: weakest 3.25, target 12.00, strongest 201.2
chosen mu 1.14e+03, chi2 12.00
largest optimality gap 1.1e-10
largest change of F on halving cells 0.0002
MFP (nm) | true F, recovered F, noise spread
    50 | 0.000 0.090 0.007
   100 | 0.164 0.198 0.007
   200 | 0.391 0.341 0.006
   500 | 0.632 0.552 0.008
  1000 | 0.765 0.703 0.010
  2000 | 0.862 0.829 0.012
  5000 | 0.946 0.941 0.011
 10000 | 0.983 0.984 0.008
median MFP: true 292 nm, recovered 400 nm
error of F: rms 0.052, max 0.113
rms error of smoothing without data 0.190
mu | rms bias, rms spread of F over 40 noise draws
     1.14 | 0.024 0.043
 1.14e+03 | 0.050 0.008
 1.14e+05 | 0.150 0.002
neglected effect | max change of k_film/k_bulk (%), max shift of F, chi2
normal-incidence specularity, roughness 1 nm | 0.4 0.004 12.4
normal-incidence specularity, roughness 0.3 nm | 5.8 0.046 19.8
film-only scattering, 5 um | 11.7 0.098 27.1
k_bulk taken 5% too high | 4.8 0.051 12.4
approximate median wavelength of bulk heat 1.25 nm, over thinnest film 0.062
OK
```
